\section*{The Additive Constant in the Strip-Heater Temperature Formula}

\section{Form of the answer}

A metal strip of width $2b$ and length $l$ lies on a thick solid of thermal conductivity $k$ and diffusivity $D$. It delivers an oscillating power $\mathrm{Re}(Pe^{i\omega_h t})$, and we want the complex amplitude $T$ of its temperature, averaged over the width. For $l$ much larger than every other length the problem is two-dimensional. An amplitude obeys $i\omega_hT=D\nabla^2T$, that is,
\begin{equation}
\nabla^2T=q^2T,\qquad q=\sqrt{\frac{i\omega_h}{D}}=\sqrt{\frac{\omega_h}{D}}\,e^{i\pi/4}.
\label{eq:heat}
\end{equation}
The problem is linear in $P/l$, and $P/(lk)$ is a temperature. The only dimensionless group left is $qb$, so
\begin{equation}
T=\frac{P}{\pi lk}\,F(qb).
\label{eq:form}
\end{equation}

At low frequency, conservation of heat fixes most of $F$. At distances $b\ll r\ll1/|q|$ the strip looks like a line, and little heat is stored inside radius $r$. The whole power then crosses a half-cylinder of area $\pi rl$, so $-k\pi rl\,dT/dr=P$, and the temperature falls as $-(P/\pi lk)\ln r$. Widening the strip by a factor $\lambda$, at fixed $q$, rescales the near field and removes a logarithmic interval $\ln\lambda$ from this fall. Hence $F(\lambda qb)-F(qb)=-\ln\lambda$, and
\begin{equation}
F(qb)\simeq-\ln(qb)+C,\qquad |qb|\ll1 .
\label{eq:C}
\end{equation}
Scaling cannot give the pure number $C$. It depends on how the heat is distributed over the strip and on which temperature is reported. For uniform flux and the width-averaged temperature we shall find $C=\tfrac32-\gamma$, where $\gamma$ is Euler's constant.

The remaining assumptions are that the free surface is insulated, the strip stores no heat, and the solid is homogeneous and isotropic. If the heater current is $I_0\cos\omega t$ and its resistance is $R$, the power is
\begin{equation}
I_0^2R\cos^2\omega t=\tfrac12I_0^2R\,(1+\cos2\omega t).
\label{eq:joule}
\end{equation}
Thus $\omega_h=2\omega$, and $P=\tfrac12I_0^2R$ is also the mean power. The oscillation of $R$ with temperature at $2\omega$, multiplied by the current at $\omega$, produces a voltage at $3\omega$. For a uniform current density and small temperature changes this voltage measures the average of $T$ over the strip.

\section{The line source}

Define, for $\mathrm{Re}\,z>0$,
\begin{equation}
K_0(z)=\int_0^\infty e^{-z\cosh u}\,du .
\label{eq:K0}
\end{equation}
Differentiating under the integral and using $\cosh^2u-1=\sinh^2u$ gives
\begin{align}
K_0''+\frac{K_0'}{z}-K_0
&=\int_0^\infty\Big(\sinh^2u-\frac{\cosh u}{z}\Big)e^{-z\cosh u}du\nonumber\\
&=-\frac1z\Big[\sinh u\,e^{-z\cosh u}\Big]_0^\infty=0 .
\label{eq:ode}
\end{align}
So $K_0(qr)$ satisfies (\ref{eq:heat}) for $r>0$. It decays at large $r$, and being radial it carries no heat across the free surface. For its strength, write $\cosh u=\sinh u+e^{-u}$:
\begin{equation}
-zK_0'(z)=\int_0^\infty z\cosh u\,e^{-z\cosh u}du
=e^{-z}+z\int_0^\infty e^{-u}e^{-z\cosh u}du .
\label{eq:flux}
\end{equation}
The last term is at most $|z|$ in modulus, so $-zK_0'\to1$ as $z\to0$. For $T=AK_0(qr)$ the power through a small half-cylinder is $-k\pi rl\,dT/dr\to\pi lkA$. Equating this to $P$ gives
\begin{equation}
T(r)=\frac{P}{\pi lk}K_0(qr).
\label{eq:line}
\end{equation}

\section{Where Euler's constant comes from}

We need $K_0$ at small argument. Substitute $s=(z/2)e^u$, so that $du=ds/s$ and $z\cosh u=s+(z/2)e^{-u}$. The variable $s$ runs outwards from $z/2$ along a ray. Without the term $(z/2)e^{-u}$ the integral would be
\begin{equation}
E_1(z/2)=\int_{z/2}^{\infty}\frac{e^{-s}}{s}\,ds .
\label{eq:E1}
\end{equation}
Since $|1-e^{-a}|=|a\int_0^1e^{-a\tau}d\tau|\le|a|$ for $\mathrm{Re}\,a\ge0$, the error of dropping it obeys
\begin{equation}
|K_0(z)-E_1(z/2)|\le\int_0^\infty\frac{|z|}{2}e^{-u}du=\frac{|z|}{2}.
\label{eq:bound}
\end{equation}
Integration by parts gives
\begin{equation}
E_1(w)=-e^{-w}\ln w+\int_w^\infty e^{-s}\ln s\,ds .
\label{eq:parts}
\end{equation}
As $w\to0$ the last integral runs along the whole ray. The ray can be turned onto the positive real axis, because the integrand has no singularity between them and decays on the distant arc.

The resulting number follows from $e^{-s}=\lim_{n\to\infty}(1-s/n)^n$. With $s=n(1-v)$,
\begin{align}
\int_0^n\Big(1-\frac sn\Big)^n\ln s\,ds
&=n\int_0^1v^n[\ln n+\ln(1-v)]\,dv\nonumber\\
&=\frac{n}{n+1}\,(\ln n-H_{n+1}),
\label{eq:gamma}
\end{align}
where $H_n=\sum_{m=1}^n1/m$. The second integral was found by expanding $\ln(1-v)=-\sum_m v^m/m$ and using $\sum_m1/[m(m+n+1)]=H_{n+1}/(n+1)$. Because $\gamma=\lim(H_n-\ln n)$, the limit of (\ref{eq:gamma}) is $-\gamma$. Equations (\ref{eq:bound}) and (\ref{eq:parts}) then give
\begin{equation}
K_0(z)=-\ln\frac z2-\gamma+o(1),\qquad z\to0 .
\label{eq:small}
\end{equation}
Physically, $\gamma$ belongs to the far end of the logarithm: it records how heat storage cuts off the steady line-source field near $r\sim1/|q|$.

\section{Where three halves comes from}

The element $dx'$ of the strip emits $P\,dx'/(2b)$. Adding the fields (\ref{eq:line}) of all elements and averaging over the observation point $x$ gives
\begin{equation}
F=\frac1{4b^2}\int_{-b}^{b}\!\int_{-b}^{b}K_0(q|x-x'|)\,dx\,dx'
=\langle K_0(qr)\rangle .
\label{eq:avg}
\end{equation}
Here $r=|x-x'|$ is the distance between two points placed independently and uniformly on the strip. Put $r=2bu$ with $0<u<1$. In the square of side $2b$ in the $(x,x')$ plane, the region with separation above $r$ consists of two right triangles with legs $2b-r$. Its share of the area is $(1-u)^2$, so the density of $u$ is $2(1-u)$. With $\int_0^1u^n\ln u\,du=-1/(n+1)^2$,
\begin{equation}
\langle\ln u\rangle=2\Big(-1+\frac14\Big)=-\frac32 .
\label{eq:log}
\end{equation}
All arguments in (\ref{eq:avg}) are at most $2|q|b$ in modulus, so (\ref{eq:small}) may be averaged term by term. Since $qr/2=qbu$,
\begin{equation}
F=-\ln(qb)-\langle\ln u\rangle-\gamma=-\ln(qb)+\frac32-\gamma .
\label{eq:F}
\end{equation}
The factor 2 in the full width has cancelled the $\tfrac12$ inside the logarithm of (\ref{eq:small}). Separating the phase of $q$,
\begin{equation}
\boxed{\;T\simeq\frac{P}{\pi lk}\left[\frac12\ln\frac{D}{b^2\omega_h}+\frac32-\gamma-\frac{i\pi}4\right]\;}
\label{eq:main}
\end{equation}
with $\tfrac32-\gamma=0.9228$. If the logarithm is written with $\omega$ in place of $\omega_h=2\omega$, the constant falls by $\tfrac12\ln2$. If it is written with the full width $2b$, the constant rises by $\ln2$.

The out-of-phase part is independent of frequency at this order. The in-phase part falls linearly with $\ln\omega_h$, with slope $-P/(2\pi lk)$, which gives $k$ without knowledge of $C$.

As a check on the whole chain, (\ref{eq:heat}) was solved on a finite-volume grid with uniform flux on the strip, at $|qb|=0.1$. After adding $\ln(qb)$ and removing the correction (\ref{eq:next}) below, the mean strip temperature gave the constant $0.9240-0.0002i$, within $0.0013$ of (\ref{eq:F}). The gap is grid error, so only the first two decimals of this number are converged.

\section{The next term and the opposite limit}

Let $\theta=z\,d/dz$, so that (\ref{eq:ode}) reads $\theta^2K_0=z^2K_0$, and let $L=-\ln(z/2)-\gamma$, for which $\theta L=-1$. Try $K_0=L+az^2L+cz^2$. Then
\begin{equation}
\theta^2K_0=4az^2L-4az^2+4cz^2 ,
\end{equation}
which must equal $z^2L$ to this order. Hence $a=c=\tfrac14$. Now set $z=2qbu$, and use $\langle u^2\rangle=2(\tfrac13-\tfrac14)=\tfrac16$ and $\langle u^2\ln u\rangle=2(-\tfrac19+\tfrac1{16})=-\tfrac7{72}$. The correction to (\ref{eq:F}) is
\begin{align}
\delta F&=(qb)^2\big\langle u^2[1-\gamma-\ln(qb)-\ln u]\big\rangle\nonumber\\
&=\frac{(qb)^2}{6}\left[\frac{19}{12}-\gamma-\ln(qb)\right].
\label{eq:next}
\end{align}

A Fourier transform along the surface gives an independent form of $F$. A component $\cos\xi x$ decays into the solid as $e^{-\beta y}$ with $\beta=\sqrt{\xi^2+q^2}$, so its surface temperature is its flux divided by $k\beta$. The uniform strip flux has the transform $(P/l)\sin(\xi b)/(\xi b)$, and averaging $\cos\xi x$ over the strip supplies the same factor again. With $t=\xi b$,
\begin{equation}
F=\int_0^\infty\Big(\frac{\sin t}{t}\Big)^2\frac{dt}{\sqrt{t^2+(qb)^2}} .
\label{eq:fourier}
\end{equation}
At $|qb|=0.05$ this integral exceeds (\ref{eq:F}) by $0.000327+0.001668i$, while (\ref{eq:next}) predicts $0.000327+0.001667i$.

In the opposite limit, $|qb|\gg1$, the root in (\ref{eq:fourier}) is nearly $qb$ wherever the first factor matters. Since $\int_0^\infty(\sin t/t)^2dt=\pi/2$,
\begin{equation}
F\to\frac{\pi}{2qb},\qquad T\to\frac{P}{2bl\,kq}.
\label{eq:high}
\end{equation}
Heat then flows straight down from a wide plate, the amplitude varies as $\omega_h^{-1/2}$, and the logarithm and its constant are gone.

\section{Other strips, other constants}

For the temperature at the centre of a uniformly heated strip, $r=bu$ with $u$ uniform on $(0,1)$ and $\langle\ln u\rangle=-1$. At the edge, $r=2bu$. Equation (\ref{eq:small}) gives
\begin{equation}
C_{\rm centre}=1-\gamma+\ln2=1.116,\qquad C_{\rm edge}=1-\gamma=0.423 .
\label{eq:centre}
\end{equation}
The average value $0.923$ lies between them.

A strip that conducts heat sideways very well is isothermal instead. For $|qb|\ll1$, where (\ref{eq:small}) holds across the strip, its flux is proportional to $1/\sqrt{b^2-x'^2}$. To see this, put $x=b\cos\phi$ and $x'=b\cos\psi$, which makes $\psi$ uniform, and use
\begin{equation}
|\cos\phi-\cos\psi|=2\left|\sin\frac{\phi+\psi}2\,\sin\frac{\phi-\psi}2\right| .
\end{equation}
The mean $m$ of $\ln|\sin\alpha|$ over a period follows from $\sin2\alpha=2\sin\alpha\cos\alpha$, which gives $m=\ln2+2m$, so $m=-\ln2$. Therefore $\langle\ln|x-x'|\rangle=\ln b+\ln2-2\ln2=\ln(b/2)$ at every $x$ on the strip. The temperature is uniform, as required, and
\begin{equation}
C_{\rm iso}=-\ln\tfrac12-\gamma-\ln\tfrac12=2\ln2-\gamma=0.809 .
\label{eq:iso}
\end{equation}

\section{A low-$k$ film on GaAs}

The constant matters when a thin insulating film lies between the strip and a well-conducting wafer. Let the film have thickness $t_f$ and conductivity $k_f$. For one Fourier component define $Z_s=1/(k\beta_s)$ and $Z_f=1/(k_f\beta_f)$, with $\beta_s$, $\beta_f$ formed from the respective diffusivities. If flux $\varphi$ enters the wafer, the film's base is at $Z_s\varphi$. Solving the heat equation upwards through the film gives at its top
\begin{align}
\text{temperature}&=\varphi\,(Z_s\cosh\beta_ft_f+Z_f\sinh\beta_ft_f),\nonumber\\
\text{flux}&=\varphi\,\big(\cosh\beta_ft_f+(Z_s/Z_f)\sinh\beta_ft_f\big).
\label{eq:layer}
\end{align}
Their ratio replaces $1/(k\beta)$ in the Fourier solution. For a thin film with $k_f\ll k$ it is close to $Z_s+t_f/k_f$. The added constant, integrated as in (\ref{eq:high}), contributes
\begin{equation}
\Delta T_f=\frac{P\,t_f}{2bl\,k_f},
\label{eq:film}
\end{equation}
which is real and independent of frequency. Like $C$, it shifts the in-phase line without changing its slope. An error in $C$ is therefore read as film resistance.

Take $b=10\,\mu$m, $l=2$ mm and $P=60$ mW, so $P/l=30$ W/m. The wafer has $k=50$ W/(m\,K) and heat capacity $1.8$ J/(cm$^3$K), hence $D=0.278$ cm$^2$/s. The film has $t_f=100$ nm, $k_f=0.300$ W/(m\,K) and heat capacity $1.3$ J/(cm$^3$K). The temperature scale is
\begin{equation}
\frac{P}{\pi lk}=\frac{30}{\pi\times50}=0.191\ \text{K}.
\end{equation}
At a current frequency of 1000 Hz, $\omega_h=4\pi\times1000$ s$^{-1}$ and $1/|q|=47.0\,\mu$m. The in-phase bracket is $\ln4.70+0.923=2.471$, and the substrate contributes $0.472$ K. At 200 Hz, $1/|q|=105.1\,\mu$m, the bracket is $3.275$ and the contribution $0.626$ K. Equation (\ref{eq:film}) gives $\Delta T_f=0.500$ K.

The two-layer response (\ref{eq:layer}), with spreading and heat storage in the film, serves as a synthetic measurement. Its in-phase signals are $1.1242$ K at 200 Hz and $0.9711$ K at 1000 Hz. From the slope,
\begin{equation}
k=\frac{(P/l)\ln5}{2\pi(1.1242-0.9711)\,\text{K}}=50.2\ \text{W/(m\,K)},
\end{equation}
$0.4\%$ above the value put in. With the wafer properties held at their input values, the offset at 1000 Hz is $0.9711-0.4719\approx0.499$ K, and (\ref{eq:film}) returns $k_f=0.300$ W/(m\,K). The match is partly a cancellation: the neglected term (\ref{eq:next}) adds $0.0011$ K to the substrate's part, while the film's drop is $0.0018$ K less than (\ref{eq:film}).

With the same signal and wafer properties, the centre constant in place of the average gives $0.324$ W/(m\,K), $8\%$ too high. Using $\omega$ for $2\omega$ gives $0.346$, $15\%$ too high. Omitting the constant gives $0.222$, $26\%$ too low. The constant is worth $0.176$ K here, about a third of the film's drop. These errors scale inversely with $\Delta T_f$ while they are small, so a thinner film suffers more. Errors in the wafer properties are read as film resistance in the same way, since $\tfrac12\ln D$ adds to $C$ and $k$ sets the scale. At fixed $k$, a $10\%$ error in the wafer's heat capacity moves $k_f$ by about $2\%$. At fixed heat capacity, a $k$ that is $2.5\%$ high gives $k_f=0.295$ W/(m\,K), and a $k$ that is $10\%$ low or high gives about $0.33$ or $0.28$.

\section{Real wafers and strips}

The material values are rough typical ones for GaAs near room temperature and for a dense low-$k$ dielectric; porous films can conduct less. Formula (\ref{eq:main}) needs
\begin{equation}
b\ll\frac1{|q|}\ll\text{wafer thickness},\ l ,
\end{equation}
and (\ref{eq:film}) also needs $t_f\ll b$, $k_f\ll k$ and a film thin against its own penetration depth, $t_f\ll\sqrt{D_f/\omega_h}$, where $D_f$ is the film's diffusivity. If the last condition fails, the film's drop acquires an out-of-phase part and depends on frequency. If only $t_f\ll b$ fails, sideways spreading makes the drop smaller than (\ref{eq:film}) but leaves it real and nearly independent of frequency. In the example the ratio of $t_f$ to this depth is $0.02$ at 1000 Hz. For a 500 $\mu$m wafer with an insulated back, the bracket at 200 Hz changes by less than $0.001$.

The finite length matters more. A surface point source gives $Pe^{-qR}/(2\pi kR)$. Averaging over source and observation points along the strip, whose separation $s$ has density $2(1-s/l)/l$, gives
\begin{equation}
\frac{P}{\pi lk}\int_0^l\Big(1-\frac sl\Big)\frac{e^{-qR}}R\,ds,\qquad R^2=r^2+s^2 .
\end{equation}
For $|q|l\gg1$ the first term is $K_0(qr)$, by $s=r\sinh u$. In the second, $s\,ds=R\,dR$ gives $-e^{-qr}/(ql)\simeq-1/(ql)$. At 1000 Hz this leading term lowers the in-phase bracket by $0.017$. The next term of the exponential, $+r/l$, averages $2b/(3l)=0.003$ and leaves a lowering of about $0.013$, or $0.5\%$ of the film drop. The leading term grows as $1/|q|$, to about $0.037$ at 200 Hz, while $r/l$ does not depend on frequency. The difference between the two frequencies, about $0.020$, is $2.5\%$ of the change $\tfrac12\ln5=0.805$ used for the slope, so the inferred $k$ would be high by about that much if the voltage were read over the whole strip.

A metal strip conducts some heat sideways, so its flux is not exactly uniform; the isothermal strip is the extreme case. For a strip lying on the wafer itself, going to the isothermal limit (\ref{eq:iso}) lowers the temperature by $0.022$ K at low frequency and by $0.021$ K at 1000 Hz, about $4\%$ of the film drop. With the film present, treated as a local resistance $t_f/k_f$, the isothermal limit lowers the temperature at 1000 Hz by only about $0.002$ K, or $0.4\%$ of the film drop. An interface resistance of roughly $10^{-8}$ m$^2$K/W adds $3\%$ to the film's resistance and cannot be told from it with one thickness. A 200 nm metal strip of heat capacity roughly $2.5$ J/(cm$^3$K) stores about $0.4\%$ of the power at 1000 Hz. This lowers the in-phase signal there by about $0.001$ K and the $k$ inferred from the slope by about $0.6\%$. With the wafer's back held cold, the steady part of (\ref{eq:joule}) warms the substrate under the strip by $0.95$ K; for $k$ varying roughly as $T^{-1.2}$ near 300 K, this lowers $k$ by at most about $0.4\%$. All these figures refer to the example's dimensions.

\section*{Calculated quantities}
\begin{verbatim}
Euler constant: 0.577216
constant 3/2 - gamma: 0.922784
K0 constant by quadrature (real part): -0.57721
mean ln distance, b=1, by quadrature: -0.806853
finite-volume constant, real part: 0.9240
finite-volume constant, imaginary part: -0.0002
Fourier minus leading form at |qb|=0.05: 0.000327+0.001668j
next-term formula at |qb|=0.05: 0.000327+0.001667j
centre constant, formula: 1.11593; numeric: 1.11593
edge constant, formula: 0.42278; numeric: 0.42279
isothermal constant: 0.8091; numeric: 0.8091
strip half-width: 10 um; length: 2 mm
power amplitude: 60 mW; per length: 30 W/m
GaAs conductivity (rough): 50 W/(m K)
GaAs heat capacity (rough): 1.8 J/(cm3 K)
GaAs diffusivity: 0.278 cm2/s
wafer thickness: 500 um
film thickness: 100 nm
film conductivity put in (rough): 0.300 W/(m K)
film heat capacity (rough): 1.3 J/(cm3 K)
temperature scale P/(pi l k): 0.1910 K
constant times scale: 0.1762 K
current 200 Hz: 1/|q| = 105.1 um, |qb| = 0.0951
  simple bracket: 3.2754-0.7854j
  substrate amplitude: 0.6256-0.1500j K
  two-layer amplitude: 1.1242-0.1493j K
current 1000 Hz: 1/|q| = 47.0 um, |qb| = 0.2127
  simple bracket: 2.4707-0.7854j
  substrate amplitude: 0.4719-0.1500j K
  two-layer amplitude: 0.9711-0.1469j K
simple film drop: 0.5000 K
substrate conductivity from slope: 50.21 W/(m K)
film conductivity, right constant: 0.3004 W/(m K)
film, centre constant: 0.3244 W/(m K)
film, constant omitted: 0.2221 W/(m K)
film, w used for 2w: 0.3463 W/(m K)
insulated wafer back, bracket shift at 200 Hz: 0.00065-0.00071j
finite length, bracket shift at 1000 Hz: -0.0166+0.0166j
  in-phase shift / film drop: -0.63 %
isothermal-limit lowering: 0.0217 K
  relative to film drop: 4.3 %
interface resistance (rough): 1e-08 m2 K/W
  relative to film: 3.0 %
metal: 200 nm, 2.5 J/(cm3 K) (rough)
  heat stored in metal / power, 1000 Hz: 0.41 %
steady substrate rise, cooled back: 0.947 K
GaAs k falls as T^-1.2 (rough), at 300 K
  resulting fall of k: 0.38 %
\end{verbatim}
